**Numerical test of the dynamical cluster approximation**

The program tests that replacing lattice momentum conservation by conservation of the patch momentum $M(k)$ turns skeleton diagrams into those of a periodic $N_c$-site cluster with patch-averaged propagator $\bar G(K)$. It asserts that explicit lattice sums agree with real-space cluster diagrams at second and third order, and that the derivative of $\Phi_{\rm DCA}=(N/N_c)\Phi_c$ gives the piecewise constant self-energy. Direct counting in one dimension, with $l$ momenta per patch, confirms that a fraction $(2l^2+1)/(3l^2)$ of the conserving processes is kept; this is 0.676 for $l=6$. The worked example solves the half-filled square-lattice Hubbard model at $U=4t$ and $T=0.5t$, with hopping $t$ and the second-order skeleton self-energy. The program asserts the predicted bath weight for each cluster of $L\times L$ sites, and a DCA error ratio between 3.5 and 4.5 from $L=16$ to $L=32$. The output gives 3.985 for this ratio, in agreement with an error proportional to $1/N_c$. The error is the largest deviation of the lowest-frequency self-energy from its $64\times64$ lattice value at the momenta $(0,0)$, $(\pi,0)$, $(0,\pi)$ and $(\pi,\pi)$. By this measure the DCA result is worse at $L=4$ than at $L=2$, an order that depends on the quantity compared and is not a general property of DCA. By the same measure, isolated periodic clusters are about as accurate as DCA at $L=4$ and clearly more accurate from $L=8$ onward in this example.

## Check in Python

```python
"""Dynamical cluster approximation (DCA) for the Hubbard model.

Result under test: replacing the vertex Laue function N*delta(k1+k2,k3+k4)
by Nc*delta(M(k1)+M(k2),M(k3)+M(k4)) turns lattice skeleton diagrams into
diagrams of a periodic Nc-site cluster with patch-averaged propagators, so
the self-energy is constant in each momentum patch.

Symbols: N lattice momenta, Nc patches, M(k) centre of the patch of k,
L linear cluster size (Nc = L*L in 2D), t = 1 hopping (energy unit),
U repulsion, T temperature, beta = 1/T, G Green function, Sigma self-energy.
The worked example keeps only the second-order skeleton self-energy, at half
filling, where the Hartree term cancels the chemical potential U/2.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.special import spherical_jn

rng = np.random.default_rng(7)

# ---------- momentum algebra of diagrams, arbitrary line functions (1D) -------
n_patch, per_patch = 3, 2
n_lat = n_patch * per_patch
patch = np.arange(n_lat) // per_patch
sites = np.arange(n_patch)
phase = np.exp(2j * np.pi * np.outer(patch, sites) / n_patch)
# Laue function from its definition: sum over cluster sites, two in, two out
laue = np.einsum('ax,bx,cx,dx->abcd', phase, phase, phase.conj(), phase.conj())


def to_sites(line):
    """Patch average of a lattice function, then transform to cluster sites."""
    return np.fft.ifft(line.reshape(n_patch, per_patch).mean(axis=1))


lines = rng.normal(size=(5, n_lat)) + 1j * rng.normal(size=(5, n_lat))
third_lattice = np.einsum('keab,abcd,a,b,c,d,e->k', laue, laue, *lines,
                          optimize=True) / n_lat**5
g1, g2, g3, g4, g5 = [to_sites(line) for line in lines]
third_sites = np.zeros(n_patch, complex)
for c in range(n_patch):
    for b in range(n_patch):
        d = (c - b) % n_patch
        third_sites[c] += g1[b] * g2[b] * g3[d] * g4[d] * g5[-c % n_patch]
third_cluster = np.fft.fft(third_sites)[patch]
third_dev = np.max(np.abs(third_lattice - third_cluster))
assert third_dev < 1e-12

# Functional derivative: Phi = (N/Nc) Phi_cluster, varied on the lattice
forward, backward = lines[0], lines[1]
second_lattice = np.einsum('keab,a,b,e->k', laue, forward, forward, backward,
                           optimize=True) / n_lat**3


def phi_dca(back):
    cluster_phi = n_patch * np.sum(to_sites(forward)**2
                                   * to_sites(back)[-sites % n_patch]**2)
    return n_lat / n_patch * cluster_phi


step = 1e-3
derivative = np.array([(phi_dca(backward + step * unit)
                        - phi_dca(backward - step * unit)) / (2 * step)
                       for unit in np.eye(n_lat)])
# two equivalent backward lines (one per spin) give the factor 2
phi_dev = np.max(np.abs(derivative - 2 * second_lattice))
assert phi_dev < 1e-9

# ---------- conserving processes that survive the replacement (1D) ------------
count_l = 6
kept = {}
for patches in (4, 8):
    size = patches * count_l
    k1, k2, k3 = np.meshgrid(*[np.arange(size)] * 3, indexing='ij')
    k4 = (k1 + k2 - k3) % size
    mismatch = (k1 // count_l + k2 // count_l - k3 // count_l
                - k4 // count_l) % patches
    kept[patches] = np.mean(mismatch == 0)
    assert abs(kept[patches] - (2 * count_l**2 + 1) / (3 * count_l**2)) < 1e-12

# ---------- second-order DCA solver on the square lattice ---------------------
U, T = 4.0, 0.5
beta = 1 / T
n_freq, n_tau = 96, 32
omega = (2 * np.arange(n_freq) + 1) * np.pi * T
iw = 1j * omega[:, None, None]
x_tau, w_tau = leggauss(n_tau)
tau = beta * (x_tau + 1) / 2
degree = np.arange(n_tau)
bessel = spherical_jn(degree[None, :], (omega * beta / 2)[:, None])
projector = (legvander(x_tau, n_tau - 1) * w_tau[:, None]).T
projector = projector * ((2 * degree + 1) / 2)[:, None]
tau_to_freq = (beta * np.exp(1j * omega * beta / 2)[:, None]
               * ((bessel * 1j**degree) @ projector))
freq_to_tau = 2 / beta * np.exp(-1j * np.outer(tau, omega))


def patch_energies(L, offsets):
    """Band energies [Kx, Ky, point]; offsets in units of half a patch width."""
    k = 2 * np.pi * np.arange(L)[:, None] / L + np.pi / L * offsets[None, :]
    e = -2 * np.cos(k)
    return (e[:, None, :, None] + e[None, :, None, :]).reshape(L, L, -1)


def patch_average(energies, weights, sigma):
    return (weights / (iw[..., None] - energies - sigma[..., None])).sum(axis=-1)


def second_order(gbar, ebar):
    """Cluster diagram U^2 G(X,tau)^2 G(-X,beta-tau), with G(-X) = G(X)."""
    tt = tau[:, None, None]
    g_tau = -np.exp(-tt * ebar) / (1 + np.exp(-beta * ebar))
    g_tau = g_tau + np.tensordot(freq_to_tau, gbar - 1 / (iw - ebar), 1).real
    g_site = np.fft.ifft2(g_tau, axes=(1, 2)).real
    s_site = U**2 * g_site**2 * g_site[::-1]
    return np.tensordot(tau_to_freq, np.fft.fft2(s_site, axes=(1, 2)).real, 1)


def solve(L, points):
    """Self-consistent solution; points = 1 is an isolated periodic lattice."""
    x, w = leggauss(points)
    energies = patch_energies(L, x)
    weights = np.outer(w, w).ravel() / 4
    ebar = (weights * energies).sum(axis=-1)
    sigma = np.zeros((n_freq, L, L), complex)
    for _ in range(100):
        new = second_order(patch_average(energies, weights, sigma), ebar)
        change = np.max(np.abs(new - sigma))
        sigma = 0.4 * sigma + 0.6 * new
        if change < 1e-9:
            break
    assert change < 1e-9
    assert np.all(sigma.imag < 0)
    gbar = patch_average(energies, weights, sigma)
    return dict(sigma=sigma, gbar=gbar, ebar=ebar,
                bath=iw - ebar - sigma - 1 / gbar)


# Bare second-order diagram: explicit lattice sum with Laue function and
# energy denominators, against the imaginary-time cluster calculation
L_test = 3
half_steps = np.array([-0.5, 0.5])
e_test = patch_energies(L_test, half_steps)
w_test = np.full(4, 0.25)
sigma_cluster = second_order(
    patch_average(e_test, w_test, np.zeros((n_freq, L_test, L_test))),
    e_test.mean(axis=-1))
e_flat = e_test.ravel()
index = np.indices(e_test.shape)[:2].reshape(2, -1).T
fermi = 1 / (np.exp(beta * e_flat) + 1)
e1, e2, e3 = e_flat[:, None, None], e_flat[None, :, None], e_flat[None, None, :]
f1, f2, f3 = fermi[:, None, None], fermi[None, :, None], fermi[None, None, :]
occupation = (1 - f1) * (1 - f2) * f3 + f1 * f2 * (1 - f3)
bare_dev = 0.0
for ext in ((0, 0), (1, 0), (1, 2)):
    diff = (np.array(ext) + index[None, None, :] - index[:, None, None]
            - index[None, :, None])
    laue_2d = sum(np.exp(2j * np.pi * (diff @ np.array([X, Y])) / L_test)
                  for X in range(L_test) for Y in range(L_test))
    for n in (0, 5):
        direct = U**2 / len(e_flat)**3 * np.sum(
            laue_2d * occupation / (1j * omega[n] - e1 - e2 + e3))
        bare_dev = max(bare_dev, abs(direct - sigma_cluster[n][ext]))
# the tolerance allows for the finite number of Matsubara frequencies
assert bare_dev < 5e-5

# ---------- worked example ----------------------------------------------------


def corner_values(result):
    """Lowest-frequency Sigma at (0,0), (pi,0), (0,pi), (pi,pi)."""
    s = result['sigma'][0]
    h = s.shape[0] // 2
    return np.array([s[0, 0], s[h, 0], s[0, h], s[h, h]])


reference = corner_values(solve(64, 1))
point_number = {1: 40, 2: 24, 4: 14, 8: 8, 16: 5, 32: 4}
dca, error, bath_weight = {}, {}, {}
for L, points in point_number.items():
    dca[L] = solve(L, points)
    error[L] = np.max(np.abs(corner_values(dca[L]) - reference))
    bath_weight[L] = (iw[-1] * dca[L]['bath'][-1]).real.mean()
    centre_energy = patch_energies(L, np.array([0.0]))
    shrink = np.sinc(1 / L)
    predicted = 4 - shrink**2 * np.mean(centre_energy**2)
    # the tail is read at a finite frequency, hence the relative tolerance
    assert abs(bath_weight[L] / predicted - 1) < 2e-3
    if L > 1:
        assert abs(corner_values(dca[L])[1].real) < 1e-7
isolated = {L: np.max(np.abs(corner_values(solve(L, 1)) - reference))
            for L in (2, 4, 8, 16, 32)}
assert isolated[32] < 0.01 * error[32]
ratio = error[16] / error[32]
assert 3.5 < ratio < 4.5
assert abs(bath_weight[32] * 32**2 / (4 * np.pi**2 / 3) - 1) < 0.01

print(f"third-order diagram, max deviation: {third_dev:.1e} (dimensionless)")
print(f"Phi derivative, max deviation: {phi_dev:.1e} (dimensionless)")
print(f"bare second-order Sigma, max deviation: {bare_dev:.1e} t")
for patches, fraction in kept.items():
    print(f"1D conserving fraction kept, Nc={patches}, l={count_l}: {fraction:.4f}")
print(f"U = {U:.1f} t, T = {T:.1f} t, lowest frequency = {omega[0]:.4f} t")
print(f"64x64 lattice Sigma(0,0) = {reference[0]:.5f} t")
print(f"64x64 lattice Sigma(pi,0) = {reference[1].imag:.5f} i t")
print("four-site DCA at the lowest frequency (energies in t, Gbar in 1/t):")
four = dca[2]
for name, K in (("(0,0)", (0, 0)), ("(pi,0)", (1, 0)), ("(pi,pi)", (1, 1))):
    print(f" K={name}: ebar={four['ebar'][K]:.4f} Sigma={four['sigma'][0][K]:.4f}")
    print(f"   Gbar={four['gbar'][0][K]:.4f} bath={four['bath'][0][K]:.4f}")
print("DCA: L, Nc, Im Sigma(pi,0) [t], max error [t], bath weight [t^2]")
for L in point_number:
    print(f" {L:2d} {L*L:4d} {corner_values(dca[L])[1].imag:.5f}"
          f" {error[L]:.2e} {bath_weight[L]:.5f}")
print("isolated periodic cluster: L, max error [t]")
for L, value in isolated.items():
    print(f" {L:2d} {value:.2e}")
print(f"DCA error ratio L=16 to L=32: {ratio:.3f}")
print(f"Nc times bath weight at L=32: {bath_weight[32] * 32**2:.3f} t^2")
print(f"its large-Nc limit 4 pi^2/3: {4 * np.pi**2 / 3:.3f} t^2")
print("done: every assertion held")
```

Running it gives:

```
third-order diagram, max deviation: 8.8e-17 (dimensionless)
Phi derivative, max deviation: 1.1e-13 (dimensionless)
bare second-order Sigma, max deviation: 4.6e-08 t
1D conserving fraction kept, Nc=4, l=6: 0.6759
1D conserving fraction kept, Nc=8, l=6: 0.6759
U = 4.0 t, T = 0.5 t, lowest frequency = 1.5708 t
64x64 lattice Sigma(0,0) = -0.06283-0.35836j t
64x64 lattice Sigma(pi,0) = -0.38194 i t
four-site DCA at the lowest frequency (energies in t, Gbar in 1/t):
 K=(0,0): ebar=-2.5465 Sigma=-0.0695-0.3479j
   Gbar=0.2353-0.2024j bath=0.1730-0.1821j
 K=(pi,0): ebar=0.0000 Sigma=-0.0000-0.3840j
   Gbar=-0.0000-0.4411j bath=-0.0000-0.3120j
 K=(pi,pi): ebar=2.5465 Sigma=0.0695-0.3479j
   Gbar=-0.2353-0.2024j bath=-0.1730-0.1821j
DCA: L, Nc, Im Sigma(pi,0) [t], max error [t], bath weight [t^2]
  1    1 -0.37763 6.57e-02 3.99960
  2    4 -0.38404 1.24e-02 0.75766
  4   16 -0.37794 1.93e-02 0.75766
  8   64 -0.38112 4.71e-03 0.20142
 16  256 -0.38172 1.20e-03 0.05114
 32 1024 -0.38189 3.01e-04 0.01283
isolated periodic cluster: L, max error [t]
  2 1.58e-01
  4 1.91e-02
  8 5.59e-04
 16 1.65e-07
 32 4.82e-14
DCA error ratio L=16 to L=32: 3.985
Nc times bath weight at L=32: 13.142 t^2
its large-Nc limit 4 pi^2/3: 13.159 t^2
done: every assertion held
```
